# Choosing the Time Step and Correlator Strength in Transcorrelated Projection: a program that tests the result

```python
"""
Result under test: for a real matrix A with real spectrum and simple lowest
eigenvalue E0, exp(-s A) x and (1 - tau (A - E0))^k x converge in direction to
the RIGHT ground vector r if x overlaps the LEFT ground vector l and
0 < tau < 2/(Emax - E0). Non-normality changes prefactors, not the rate.
Example: Hbar = exp(-J D) H exp(J D), open Hubbard chain, hopping t = 1,
repulsion U, D = number of doubly occupied sites, s = imaginary time (1/t).
K(s) = exp(-s (Hbar - E0)); "error" = part of a vector with l.v = 0.
"""
import numpy as np
from scipy.linalg import eig, eigh, eigvalsh, expm
from scipy.optimize import brentq, minimize_scalar


def chain_parts(sites, electrons):
    """Occupations and neighbour hops (no sign on an open chain), one spin."""
    configs = [c for c in range(2**sites) if bin(c).count("1") == electrons]
    index = {c: k for k, c in enumerate(configs)}
    occ = np.array([[(c >> i) & 1 for i in range(sites)] for c in configs], float)
    hops = {}
    for j in range(sites):
        for i in (j - 1, j + 1):
            if 0 <= i < sites:
                m = np.zeros((len(configs), len(configs)))
                for c in configs:
                    if (c >> j) & 1 and not (c >> i) & 1:
                        m[index[c ^ (1 << j) ^ (1 << i)], index[c]] = 1.0
                hops[i, j] = m
    return occ, hops


def hamiltonian(occ, hops, repulsion, factor):
    """factor(n_i, n_j): hopping factor from opposite-spin occupations."""
    h = repulsion * np.diag((occ @ occ.T).ravel())
    for (i, j), m in hops.items():
        f = np.diag(factor(occ[:, i], occ[:, j]))
        h -= np.kron(m, f) + np.kron(f, m)
    return h


def plain(ni, nj):
    return np.ones_like(ni)


def norm2(m):
    n = m.shape[1]
    return np.sqrt(eigvalsh(m.T @ m, subset_by_index=[n - 1, n - 1])[0])


# Small defective matrices
excited_block = np.array([[0., 2., 0.], [0., 1., 1.], [0., 0., 1.]])
right3, left3 = np.array([1., 0., 0.]), np.array([1., -2., 2.])
assert np.allclose(left3 @ excited_block, 0)
start3 = np.ones(3)
scaled = []
for s in (10.0, 20.0):
    rest = expm(-s * excited_block) @ start3 - right3 * (left3 @ start3)
    scaled.append(np.linalg.norm(rest) * np.exp(s) / s)
assert abs(scaled[1] / scaled[0] - 1) < 0.1      # s exp(-s), not exp(-s)
v = expm(-1000 * np.array([[0., -1.], [0., 0.]])) @ np.array([0., 1.])
assert abs(1000 * v[1] / v[0] - 1) < 1e-8       # defective ground value: 1/s

# Hubbard chain and checks of its construction
L, N, U = 6, 3, 4.0
occ2, hops2 = chain_parts(2, 1)
dimer = eigvalsh(hamiltonian(occ2, hops2, U, plain))[0]
assert abs(dimer - (U - np.sqrt(U**2 + 16)) / 2) < 1e-12
occ, hops = chain_parts(L, N)
H = hamiltonian(occ, hops, U, plain)
H0 = hamiltonian(occ, hops, 0.0, plain)
D = (occ @ occ.T).ravel()
dim = len(D)
one = np.eye(dim)
orb_e, orb = eigh(-np.eye(L, k=1) - np.eye(L, k=-1))
amp = np.array([np.linalg.det(orb[row > 0, :N]) for row in occ])
phi = np.kron(amp, amp)
EF = 2 * orb_e[:N].sum()
assert np.allclose(H0 @ phi, EF * phi) and phi.min() > 0
E, V = eigh(H)
E0, psi = E[0], V[:, 0]
gap, spread = E[1] - E0, E[-1] - E0
assert gap > 1e-3
tau = 1 / spread

# Correlator strength from the projection condition
d_mean = phi @ (D * phi)
d_var = phi @ ((D - d_mean)**2 * phi)


def projection(J):
    return (phi * (D - d_mean) * np.exp(-J * D)) @ (H @ (np.exp(J * D) * phi))


stiffness = (D * phi) @ (H0 @ (D * phi) - EF * D * phi)
J_proj = -np.arcsinh(U * d_var / stiffness)
assert abs(brentq(projection, -3, 0, xtol=1e-12) - J_proj) < 1e-8


def propagator(s, J):
    left_part = np.exp(-J * D)[:, None] * V * np.exp(-s * (E - E0))
    return left_part @ (V.T * np.exp(J * D))


def error_edge(J):
    """Lowest value of sym(Hbar) - E0 on vectors orthogonal to l."""
    l = np.exp(J * D) * psi
    l /= np.linalg.norm(l)
    a = H * np.cosh(J * (D[:, None] - D)) - E0 * one
    pi = one - np.outer(l, l)
    a = pi @ a @ pi + 1e3 * np.outer(l, l)
    return eigvalsh(a, subset_by_index=[0, 0])[0]


def peak(J, l=None):
    """Largest norm of K(s) for s <= 4, on all vectors or on l.v = 0."""
    def value(s):
        k = propagator(s, J)
        return norm2(k if l is None else k - np.outer(k @ l, l))
    grid = np.geomspace(0.01, 4, 12)
    vals = [value(s) for s in grid]
    b = int(np.argmax(vals))
    lo, hi = (grid[b - 1] if b else 0.0), grid[min(b + 1, len(grid) - 1)]
    res = minimize_scalar(lambda s: -value(s), bounds=(lo, hi),
                          method="bounded", options={"maxiter": 14})
    best = max((-res.fun, res.x), (vals[b], grid[b]))
    return best if best[0] > 1 else (1.0, 0.0)


def error_of(x, l, r):
    c = (l @ x) / (l @ r)
    return np.linalg.norm(x - c * r) / np.linalg.norm(c * r)


def iterate(step, x, l, r, target):
    errs = [error_of(x, l, r)]
    while errs[-1] > target and len(errs) < 6000:
        x = step @ x
        errs.append(error_of(x, l, r))
    assert errs[-1] <= target
    return np.array(errs), x


def late_gap(step, x, l, r):
    x = iterate(step, x, l, r, 1e-9)[1]
    before = error_of(x, l, r)
    for _ in range(20):
        x = step @ x
    return (1 - (error_of(x, l, r) / before)**(1 / 20)) / tau


J_onset = brentq(error_edge, -3, 0, xtol=1e-7)
for J in np.linspace(-3, -0.07, 9):
    assert (error_edge(J) < 0) == (J < J_onset)

print(f"sites {L}, electrons per spin {N}, U = {U:.1f} t, configurations {dim}")
print(f"ground energy E0 = {E0:.6f} t, top energy = {E[-1]:.6f} t")
print(f"full gap = {gap:.6f} t, spectral spread = {spread:.6f} t")
print(f"step limit 2/spread = {2/spread:.6f} 1/t, step used = {tau:.6f} 1/t")
print(f"Fermi sea: <D> = {d_mean:.6f}, Var D = {d_var:.6f}, E_F = {EF:.6f} t")
print(f"<D(H0-E_F)D> = {stiffness:.6f} t, projection J = {J_proj:.6f}")
print(f"onset of error growth J_c = {J_onset:.6f}")
errs0, _ = iterate(one - tau * (H - E0 * one), phi, psi, psi, 1e-6)
print(f"J = 0: Fermi-sea energy {phi @ H @ phi:.6f} t, start error {errs0[0]:.4f},"
      f" steps to 1e-6: {len(errs0)-1}")

rng = np.random.default_rng(7)
random_start = rng.random(dim)
for J in (J_proj, -1.0, -2.0):
    def tc_factor(ni, nj):
        return (1 + (np.exp(-J) - 1) * ni + (np.exp(J) - 1) * nj
                - 2 * (np.cosh(J) - 1) * ni * nj)

    def sym_factor(ni, nj):
        return 1 + (np.cosh(J) - 1) * (ni - nj)**2

    Hbar = hamiltonian(occ, hops, U, tc_factor)
    assert np.allclose(Hbar, np.diag(np.exp(-J*D)) @ H @ np.diag(np.exp(J*D)))
    Hsym = hamiltonian(occ, hops, U, sym_factor)
    assert np.allclose(Hsym, (Hbar + Hbar.T) / 2)
    w, vl, vr = eig(Hbar, left=True, right=True)
    assert np.abs(w.imag).max() < 1e-7
    assert np.allclose(np.sort(w.real), E, atol=1e-7)
    g = int(np.argmin(w.real))
    l, r = vl[:, g].real, vr[:, g].real
    l, r = l * np.sign(l.sum()), r * np.sign(r.sum())
    l, r = l / np.linalg.norm(l), r / np.linalg.norm(r)
    assert l.min() > 0 and r.min() > 0
    kappa = 1 / (l @ r)
    prob = np.array([np.sum(psi[D == d]**2) for d in range(N + 1)])
    docc = np.arange(N + 1)
    kappa_D = np.sqrt((prob @ np.exp(2*J*docc)) * (prob @ np.exp(-2*J*docc)))
    assert abs(kappa / kappa_D - 1) < 1e-7
    assert kappa <= np.cosh(N * J)

    # Propagator from its definition, long-time norm and initial slopes
    A = Hbar - E0 * one
    k_exp = expm(-A)
    assert np.allclose(k_exp, propagator(1.0, J), atol=1e-8)
    for _ in range(6):
        k_exp = k_exp @ k_exp
    assert abs(norm2(k_exp) / kappa - 1) < 1e-6
    omega = E0 - eigvalsh(Hsym, subset_by_index=[0, 0])[0]
    edge = error_edge(J)
    h = 1e-6
    k_small = expm(-h * A)
    slope_all = (norm2(k_small) - 1) / h
    slope_err = (norm2(k_small - np.outer(k_small @ l, l)) - 1) / h
    assert abs(slope_all - omega) < 2e-3 * (1 + abs(omega))
    assert abs(slope_err + edge) < 2e-3 * (1 + abs(edge))

    top, s_top = peak(J)
    err_top, s_err = peak(J, l)
    hard = np.exp(N * abs(J))
    assert top <= hard and err_top <= hard
    assert top <= np.exp(omega * s_top) * (1 + 1e-9)
    assert (err_top > 1 + 1e-7) == (edge < 0)

    # Power iteration: worst error amplification, generic rate, Fermi-sea run
    step = one - tau * A
    power = one - np.outer(l, l)
    amps = []
    for _ in range(12):
        power = step @ power
        amps.append(norm2(power))
    assert max(amps) <= hard
    assert edge >= 0 or amps[0] > 1
    rate = late_gap(step, random_start, l, r)
    assert abs(rate / gap - 1) < 1e-2
    errs, x = iterate(step, phi, l, r, 1e-6)
    x = iterate(step, x, l, r, 1e-10)[1]
    assert abs((phi @ Hbar @ x) / (phi @ x) - E0) < 1e-7

    print(f"--- J = {J:.6f}")
    print(f"condition number kappa0 = {kappa:.6f}, cosh bound = {np.cosh(N*J):.4f}")
    print(f"lowest value of symmetric part = {E0-omega:.6f} t, omega = {omega:.6f} t")
    print(f"largest norm K for s<=4: {top:.4f} at s = {s_top:.3f} 1/t,"
          f" hard bound {hard:.4f}")
    print(f"error edge mu = {edge:.6f} t")
    print(f"largest error amplification = {err_top:.4f} at s = {s_err:.4f} 1/t")
    print(f"power step: worst amplification in 12 steps = {max(amps):.4f}"
          f" at step {int(np.argmax(amps))+1}")
    print(f"generic start: late gap from iteration = {rate:.6f} t")
    print(f"Fermi sea: energy {phi @ Hbar @ phi:.6f} t, start error {errs[0]:.4f}")
    print(f"Fermi sea: max error/start error = {errs.max()/errs[0]:.4f},"
          f" steps to 1e-6: {len(errs)-1}")

    if J == J_proj:
        weights = np.abs(V.T @ (np.exp(J * D) * phi))
        seen = E[(weights > 1e-8) & (E > E0 + 1e-8)][0] - E0
        sea_rate = late_gap(step, phi, l, r)
        assert abs(sea_rate / seen - 1) < 0.05
        print(f"first gap visible from Fermi sea = {seen:.6f} t,"
              f" from iteration = {sea_rate:.6f} t")
        # Left overlap decides, right overlap does not
        no_right = l - r * (r @ l)
        iterate(step, no_right, l, r, 1e-8)
        no_left = r - l * (l @ r)
        assert r @ no_left > 1e-4
        for _ in range(100):
            no_left = step @ no_left
            no_left /= np.linalg.norm(no_left)
        assert abs(l @ no_left) < 1e-9
        # Either side of the step limit
        for scale in (0.98, 1.02):
            trial = one - scale * 2 / spread * A
            x = random_start.copy()
            for _ in range(2000):
                x = trial @ x
                x /= np.linalg.norm(x)
            wanted = E0 if scale < 1 else E[-1]
            assert np.linalg.norm(Hbar @ x - wanted * x) < 1e-5

print("tests ok")
```

Output:

```
sites 6, electrons per spin 3, U = 4.0 t, configurations 400
ground energy E0 = -3.092565 t, top energy = 15.092565 t
full gap = 0.401069 t, spectral spread = 18.185131 t
step limit 2/spread = 0.109980 1/t, step used = 0.054990 1/t
Fermi sea: <D> = 1.500000, Var D = 0.586735, E_F = -6.987918 t
<D(H0-E_F)D> = 2.762741 t, projection J = -0.770854
onset of error growth J_c = -0.439277
J = 0: Fermi-sea energy -0.987918 t, start error 0.8267, steps to 1e-6: 196
--- J = -0.770854
condition number kappa0 = 1.611532, cosh bound = 5.0996
lowest value of symmetric part = -4.630168 t, omega = 1.537602 t
largest norm K for s<=4: 1.6115 at s = 4.000 1/t, hard bound 10.1003
error edge mu = -0.908254 t
largest error amplification = 1.1880 at s = 0.3570 1/t
power step: worst amplification in 12 steps = 1.2184 at step 6
generic start: late gap from iteration = 0.401072 t
Fermi sea: energy -2.712501 t, start error 0.3630
Fermi sea: max error/start error = 1.0000, steps to 1e-6: 191
first gap visible from Fermi sea = 1.024012 t, from iteration = 1.024012 t
--- J = -1.000000
condition number kappa0 = 2.217652, cosh bound = 10.0677
lowest value of symmetric part = -5.838213 t, omega = 2.745648 t
largest norm K for s<=4: 2.2176 at s = 4.000 1/t, hard bound 20.0855
error edge mu = -1.926019 t
largest error amplification = 1.4920 at s = 0.4470 1/t
power step: worst amplification in 12 steps = 1.5368 at step 7
generic start: late gap from iteration = 0.401069 t
Fermi sea: energy -3.988701 t, start error 0.3076
Fermi sea: max error/start error = 1.0000, steps to 1e-6: 189
--- J = -2.000000
condition number kappa0 = 18.920274, cosh bound = 201.7156
lowest value of symmetric part = -18.732378 t, omega = 15.639813 t
largest norm K for s<=4: 18.9233 at s = 2.263 1/t, hard bound 403.4288
error edge mu = -12.494952 t
largest error amplification = 7.2042 at s = 0.5906 1/t
power step: worst amplification in 12 steps = 7.4609 at step 9
generic start: late gap from iteration = 0.401069 t
Fermi sea: energy -16.250383 t, start error 0.9046
Fermi sea: max error/start error = 1.0000, steps to 1e-6: 184
tests ok
```
